# Solving the thermionic diode with series resistance without overflow: test program

```python
# Result under test: the ideal thermionic diode with series resistance,
#   I = Is*(exp((V - I*R)/vt) - 1),  vt = kT/e,
# has the solution I = (vt/R)*w - Is, where w + ln(w) = L,
#   L = ln(a) + a + V/vt,  a = Is*R/vt,  i.e. w = LambertW(exp(L)).
# Six Newton steps on the logarithmic form give w without overflow.
# Is = area * A_star * T^2 * exp(-barrier/kT); y = (V - I*R)/vt is the
# junction voltage in thermal units. Internal units are SI.
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import lambertw

e, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e

# ---------- inputs (rough typical values, NiSi on n-type (100) Si) ----------
T = 300.0
barrier = 0.65            # eV
area = 1e-3 * 1e-4        # m^2
R = 1000.0                # ohm
donors = 1e16 * 1e6       # m^-3
m_t, m_l = 0.19, 0.92     # units of the free-electron mass
eps_r = 11.7
eps = eps_r * sc.epsilon_0
v_sat = 1e7 * 1e-2        # m/s, rough
A_measured = 110.0        # A/cm^2/K^2, rough effective value
F_break = 4e5 * 1e2       # V/m, rough critical field
vt = kB * T / e
emission_mass = 2 * m_t + 4 * math.sqrt(m_l * m_t)
A_star = e * emission_mass * m0 * kB**2 / (2 * math.pi**2 * hbar**3)


def saturation_current(temp):
    return area * A_star * temp**2 * math.exp(-barrier * e / (kB * temp))


Is = saturation_current(T)
a0 = Is * R / vt


def omega(L):
    """Positive root of w + ln(w) = L."""
    if L < -37.0:
        return math.exp(L)          # correction is below rounding
    w = L if L >= 1.0 else math.exp(L)
    for _ in range(6):
        w = w / (1.0 + w) * (1.0 + L - math.log(w))
    return w


def current(V, Isat, Rs, vth):
    a, u = Isat * Rs / vth, V / vth
    w = omega(math.log(a) + a + u)
    if w > 1.0:
        return vth * w / Rs - Isat
    y = u + a - w
    y -= (y + a * math.expm1(y) - u) / (1.0 + a * math.exp(y))
    return Isat * math.expm1(y)


def junction_newton(u, a, start):
    """Newton iteration for y + a*(exp(y)-1) = u; returns y and steps."""
    y = start
    for count in range(1, 2001):
        step = (y + a * math.expm1(y) - u) / (1.0 + a * math.exp(y))
        y -= step
        if abs(step) <= 4e-15 * abs(y):
            return y, count
    raise AssertionError("junction Newton did not converge")


def safe_start(u, a):
    return min(u, math.log1p(u / a)) if u > 0 else 0.0


# ---------- emission law from the k-space flux integral ----------
half_flux = quad(lambda q: q * math.exp(-q * q / 2), 0, np.inf)[0]
gauss = quad(lambda q: math.exp(-q * q / 2), -np.inf, np.inf)[0]
valleys = 2 * [(m_l, m_t, m_t)] + 2 * [(m_t, m_l, m_t)] + 2 * [(m_t, m_t, m_l)]


def one_way_flux(height):
    total = 0.0
    for masses in valleys:
        kx, ky, kz = [math.sqrt(m * m0 * kB * T) / hbar for m in masses]
        total += hbar * kx**2 / (masses[0] * m0) * half_flux * ky * kz * gauss**2
    return e * 2 / (2 * math.pi)**3 * total * math.exp(-height / vt)


for Vj in (-0.1, 0.05, 0.3):
    net = area * (one_way_flux(barrier - Vj) - one_way_flux(barrier))
    assert abs(net / (Is * math.expm1(Vj / vt)) - 1) < 1e-8

m_dos = (m_l * m_t**2)**(1 / 3) * m0
Nc = 12 * (m_dos * kB * T / (2 * math.pi * hbar**2))**1.5
Nc_sum = sum(2 / (2 * math.pi)**3 * gauss**3 *
             math.prod(math.sqrt(m * m0 * kB * T) / hbar for m in ms)
             for ms in valleys)
assert abs(Nc_sum / Nc - 1) < 1e-8

# ---------- Newton error recursion and six-step bound, 60 digits ----------
mp.mp.dps = 60
slack = mp.mpf(10)**-48
L_grid = list(np.linspace(-40, 40, 161)) + [0.999999, 1e2, 1e3, 1e5]
guarantee = [(1 / (1 + mp.e))**(2**k) for k in range(6)]
worst = [mp.mpf(0)] * 6
for L in L_grid:
    Lm = mp.mpf(float(L))
    exact = mp.re(mp.lambertw(mp.exp(Lm)))
    w = Lm if L >= 1 else mp.exp(Lm)
    for k in range(6):
        d_old, w_old = 1 - w / exact, w
        w = w * (1 + Lm - mp.log(w)) / (1 + w)
        d_new = 1 - w / exact
        predicted = (d_old + (1 - d_old) * mp.log(1 - d_old)) / (1 + w_old)
        assert abs(d_new - predicted) < slack
        assert -slack < d_new < d_old**2 / (1 + w_old) + slack
        assert d_new < guarantee[k] + slack
        worst[k] = max(worst[k], d_new)
    if L >= -37:
        assert abs(omega(float(L)) / float(exact) - 1) < 2e-14
assert guarantee[5] < 6e-19

# ---------- full solution against Newton for the junction voltage ----------
voltages = np.concatenate([-np.geomspace(1e-9, 50, 40),
                           np.geomspace(1e-9, 1e4, 120)])
largest_gap = 0.0
most_steps = 0
for Rs in (1e-3, 10.0, 1e3, 4e4):
    a = Is * Rs / vt
    assert a <= 0.5
    for V in voltages:
        u = float(V) / vt
        y, n_steps = junction_newton(u, a, safe_start(u, a))
        gap = abs(current(float(V), Is, Rs, vt) / (Is * math.expm1(y)) - 1)
        largest_gap = max(largest_gap, gap)
        most_steps = max(most_steps, n_steps)
assert largest_gap < 1e-12

# ---------- overflow of the direct formula ----------
V_overflow = vt * (math.log(np.finfo(float).max) - a0)
with np.errstate(over="ignore"):
    z_low = a0 * np.exp(0.999 * V_overflow / vt + a0)
    z_high = a0 * np.exp(1.001 * V_overflow / vt + a0)
assert np.isfinite(z_low) and np.isinf(z_high)
I_direct = vt / R * lambertw(z_low).real - Is
assert abs(I_direct / current(0.999 * V_overflow, Is, R, vt) - 1) < 1e-12

# ---------- cancellation near zero bias, against 60-digit Newton ----------
raw_error = repaired_error = 0.0
for j in range(1, 10):
    V = j * 1e-9
    am = mp.mpf(Is) * mp.mpf(R) / mp.mpf(vt)
    um = mp.mpf(V) / mp.mpf(vt)
    ym = um / (1 + am)
    for _ in range(8):
        ym -= (ym + am * mp.expm1(ym) - um) / (1 + am * mp.exp(ym))
    reference = mp.mpf(Is) * mp.expm1(ym)
    raw = vt / R * omega(math.log(a0) + a0 + V / vt) - Is
    raw_error = max(raw_error, float(abs(raw / reference - 1)))
    repaired_error = max(repaired_error,
                         float(abs(current(V, Is, R, vt) / reference - 1)))
assert raw_error > 1e-10 and repaired_error < 1e-14

# ---------- plain Newton start needs at least I*R/vt steps ----------
V_plain = 5.0
y_plain, plain_steps = junction_newton(V_plain / vt, a0, V_plain / vt)
drop_plain = current(V_plain, Is, R, vt) * R / vt
assert plain_steps >= drop_plain
good_steps = junction_newton(V_plain / vt, a0, safe_start(V_plain / vt, a0))[1]

# ---------- sensitivities by finite differences ----------
for V in (0.1, 0.3, 24.0):
    w = omega(math.log(a0) + a0 + V / vt)
    h = 1e-5
    slope = (current(V + h, Is, R, vt) - current(V - h, Is, R, vt)) / (2 * h)
    assert abs(slope * R * (1 + w) / w - 1) < 1e-6
    h = 1e-3
    d_ln = (current(V, Is * math.exp(h), R, vt)
            - current(V, Is * math.exp(-h), R, vt)) / (2 * h)
    assert abs(d_ln * (1 + w) / current(V, Is, R, vt) - 1) < 1e-5

# ---------- sizes of neglected effects ----------
V_bi = barrier - vt * math.log(Nc / donors)
E00 = hbar / 2 * math.sqrt(donors / (m_t * m0 * eps))      # in eV


def peak_field(psi):
    return math.sqrt(2 * e * donors / eps * (psi + vt * math.expm1(-psi / vt)))


def image_lowering(field):
    return math.sqrt(e * field / (4 * math.pi * eps))


def wkb_exponent(energy, top):
    al = energy / top
    s = math.sqrt(1 - al)
    return top / E00 * (s - al * math.log((1 + s) / math.sqrt(al)))


def tunnel_factor(top):
    def integrand(depth):
        return math.exp(depth / vt - wkb_exponent(top - depth, top)) / vt
    return 1 + quad(integrand, 0, min(top, 20 * vt), limit=200)[0]


psi_test = 0.15
charge = quad(lambda p: e * donors / eps * (1 - math.exp(-p / vt)), 0, psi_test)[0]
assert abs(math.sqrt(2 * charge) / peak_field(psi_test) - 1) < 1e-8
x = np.geomspace(1e-10, 1e-6, 200001)
F_test = peak_field(psi_test)
lowering_grid = np.min(e / (16 * math.pi * eps * x) + F_test * x)
assert abs(lowering_grid / image_lowering(F_test) - 1) < 1e-6
top, en = 0.4, 0.15
width = math.sqrt(2 * eps * top / (e * donors))
turn = width * (1 - math.sqrt(en / top))
action = 2 * turn * quad(lambda s: math.sqrt(max(0.0, 2 * m_t * m0 * e * (
    top * (1 - s * turn / width)**2 - en))) / hbar, 0, 1)[0]
assert abs(action / wkb_exponent(en, top) - 1) < 1e-6

I24 = current(24.0, Is, R, vt)
Vj24 = vt * math.log1p(I24 / Is)
assert 24.0 > V_overflow and Vj24 < V_bi
eta = (barrier - Vj24) / vt
fermi_ratio = quad(lambda t: math.log1p(math.exp(-eta - t)) * math.exp(eta),
                   0, 50, epsabs=0, epsrel=1e-12, limit=200)[0]
assert abs((1 - fermi_ratio) / (math.exp(-eta) / 4) - 1) < 1e-2
v_R = A_star * T**2 / (e * Nc)
supply_factor = 1 / (1 + v_R / v_sat)
Is_hot = saturation_current(T + 10)
I24_hot = current(24.0, Is_hot, R, kB * (T + 10) / e)

# ---------- output ----------
print(f"temperature {T:.0f} K, barrier {barrier:.2f} eV, R {R:.0f} ohm")
print(f"area {area*1e4:.1e} cm2, donors {donors*1e-6:.1e} cm-3")
print(f"masses m_t {m_t}, m_l {m_l} (m0), permittivity {eps_r}")
print(f"thermal voltage vt = {vt*1e3:.4f} mV")
print(f"emission mass = {emission_mass:.4f} m0")
print(f"Richardson constant A* = {A_star*1e-4:.2f} A/cm2/K2")
print(f"saturation current Is = {Is*1e9:.3f} nA")
print(f"a = Is R/vt = {a0:.6f}, ln a = {math.log(a0):.5f}")
print(f"direct formula overflows above V = {V_overflow:.3f} V")
print("bias V | L | w | junction V | current mA")
for V in (-5.0, 0.1, 0.3, 1.0, 5.0, 24.0):
    L = math.log(a0) + a0 + V / vt
    I = current(V, Is, R, vt)
    print(f"{V:5.1f} | {L:.4f} | {omega(L):.6g} | {V-I*R:.5f} | {I*1e3:.7g}")
y24, steps24 = junction_newton(24 / vt, a0, safe_start(24 / vt, a0))
print(f"24 V by junction Newton: {Is*math.expm1(y24)*1e3:.7g} mA, {steps24} steps")
for k in range(6):
    print(f"step {k+1}: worst error {float(worst[k]):.2e}, "
          f"bound {float(guarantee[k]):.2e}")
print(f"largest relative gap, W route vs Newton = {largest_gap:.1e}")
print(f"most junction Newton steps, safe start = {most_steps}")
print(f"at 5 V: I R/vt = {drop_plain:.2f}, plain start {plain_steps} steps, "
      f"safe start {good_steps}")
print(f"1-9 nV: raw error {raw_error:.1e}, repaired {repaired_error:.1e}")
print(f"Nc = {Nc*1e-6:.3e} cm-3, built-in voltage = {V_bi:.4f} V")
print(f"current density at 24 V = {I24/area*1e-4:.2f} A/cm2")
print(f"junction power at 24 V = {I24*Vj24*1e3:.2f} mW, "
      f"resistor {I24**2*R:.3f} W")
print(f"tunnelling energy E00 = {E00*1e3:.3f} meV")
print("bias V | field kV/cm | lowering meV | image factor | I ratio | WKB factor")
for V in (-5.0, 0.1, 24.0):
    I = current(V, Is, R, vt)
    psi = V_bi - (V - I * R)
    field = peak_field(psi)
    drop = image_lowering(field)
    factor = math.exp(drop / vt)
    ratio = current(V, Is * factor, R, vt) / I
    print(f"{V:5.1f} | {field*1e-5:.2f} | {drop*1e3:.2f} | {factor:.3f} | "
          f"{ratio:.5f} | {tunnel_factor(psi):.3f}")
print(f"emission velocity {v_R*1e2:.2e} cm/s, rough v_sat {v_sat*1e2:.0e} cm/s")
print(f"supply-limit factor on Is = {supply_factor:.2f}")
print(f"rough effective A* {A_measured:.0f} A/cm2/K2, "
      f"factor {A_measured/(A_star*1e-4):.2f}")
print(f"Fermi-statistics deficit at 24 V = {1-fermi_ratio:.2e}")
print(f"10 K warmer: Is factor {Is_hot/Is:.3f}, "
      f"I(24 V) change {(I24_hot/I24-1)*100:.4f} %")
print(f"rough breakdown: field {F_break*1e-5:.0f} kV/cm, "
      f"voltage {eps*F_break**2/(2*e*donors):.0f} V")
print("all good")
```

Printed output:

```
temperature 300 K, barrier 0.65 eV, R 1000 ohm
area 1.0e-03 cm2, donors 1.0e+16 cm-3
masses m_t 0.19, m_l 0.92 (m0), permittivity 11.7
thermal voltage vt = 25.8520 mV
emission mass = 2.0524 m0
Richardson constant A* = 246.64 A/cm2/K2
saturation current Is = 267.168 nA
a = Is R/vt = 0.010335, ln a = -4.57226
direct formula overflows above V = 18.349 V
bias V | L | w | junction V | current mA
 -5.0 | -197.9706 | 1.05312e-86 | -4.99973 | -0.0002671684
  0.1 | -0.6938 | 0.351575 | 0.09118 | 0.008821752
  0.3 | 7.0426 | 5.36305 | 0.16162 | 0.1383785
  1.0 | 34.1198 | 30.6957 | 0.20672 | 0.7932774
  5.0 | 188.8467 | 183.634 | 0.25297 | 4.747033
 24.0 | 923.7995 | 916.978 | 0.29454 | 23.70546
24 V by junction Newton: 23.70546 mA, 4 steps
step 1: worst error 2.69e-01, bound 2.69e-01
step 2: worst error 2.31e-02, bound 7.23e-02
step 3: worst error 1.36e-04, bound 5.23e-03
step 4: worst error 4.60e-09, bound 2.74e-05
step 5: worst error 5.29e-18, bound 7.49e-10
step 6: worst error 6.98e-36, bound 5.61e-19
largest relative gap, W route vs Newton = 1.8e-15
most junction Newton steps, safe start = 7
at 5 V: I R/vt = 183.62, plain start 190 steps, safe start 5
1-9 nV: raw error 3.3e-09, repaired 1.7e-16
Nc = 2.744e+19 cm-3, built-in voltage = 0.4453 V
current density at 24 V = 23.71 A/cm2
junction power at 24 V = 6.98 mW, resistor 0.562 W
tunnelling energy E00 = 1.245 meV
bias V | field kV/cm | lowering meV | image factor | I ratio | WKB factor
 -5.0 | 129.47 | 39.92 | 4.684 | 4.68373 | 3.274
  0.1 | 31.87 | 19.80 | 2.151 | 1.68767 | 1.503
 24.0 | 19.66 | 15.56 | 1.825 | 1.00066 | 1.347
emission velocity 5.05e+06 cm/s, rough v_sat 1e+07 cm/s
supply-limit factor on Is = 0.66
rough effective A* 110 A/cm2/K2, factor 0.45
Fermi-statistics deficit at 24 V = 2.67e-07
10 K warmer: Is factor 2.403, I(24 V) change 0.0573 %
rough breakdown: field 400 kV/cm, voltage 52 V
all good
```
